# Why one antimony diffusivity ratio permits two interstitial supersaturations

**Question**

I am stuck on an exercise about oxidation-retarded diffusion in silicon. Antimony has an interstitial fraction of 0.02, and the point defects are in mutual equilibrium. Its diffusivity under an oxidizing surface is 0.30 times the inert value. I am asked to show that two interstitial supersaturations are possible, about 4.8 and 10.2.

My reasoning was that antimony diffuses with vacancies, and that injected interstitials remove vacancies. The vacancy concentration should then be 0.30 of its equilibrium value and the interstitial supersaturation 1/0.30 = 3.3. That is one answer, and it is neither of the two. Where does the second solution come from, and how would I know which one my wafer has?

**Answer**

Your estimate drops the interstitial route because its share is only 2%. That share refers to inert conditions. Oxidation multiplies the interstitial route and suppresses the vacancy route, so the small term does not stay small.

**The diffusivity law**

Let \(s=C_I/C_I^*\) and \(v=C_V/C_V^*\), where stars denote equilibrium at the anneal temperature. A substitutional dopant moves after pairing with an interstitial or a vacancy. Let \(S\), \(P\) and \(Q\) be the densities of substitutional dopants, interstitial pairs and vacancy pairs. Pairs form at rates \(as\) and \(bv\) per substitutional dopant and dissociate at rates \(\alpha\) and \(\beta\):

\[
\partial_t S=-(as+bv)S+\alpha P+\beta Q,
\]
\[
\partial_t P=D_P\,\partial_x^2P+asS-\alpha P,\qquad
\partial_t Q=D_Q\,\partial_x^2Q+bvS-\beta Q .
\]

I take \(s\) and \(v\) as uniform over a buried layer, and neglect direct exchange with host atoms and the loss of pairs that meet the opposite point defect. In the sum of the three equations the reactions cancel. Multiplying that sum by \(x^2\) and integrating by parts twice gives, for a profile centred at \(x=0\),

\[
\frac{d\langle x^2\rangle}{dt}=2(D_Pn_P+D_Qn_Q),
\]

where \(n_P\) and \(n_Q\) are the fractions of all dopants held in pairs. After a few pair lifetimes, formation balances dissociation. With \(p_I=a/\alpha\) and \(p_V=b/\beta\), this means \(n_P=p_Is\,n_S\) and \(n_Q=p_Vv\,n_S\). Since the fractions sum to one,

\[
D=\frac{D_Pp_Is+D_Qp_Vv}{1+p_Is+p_Vv}.
\]

If few dopants are paired, the denominator is close to one. Define \(f=D_Pp_I/D^*\), the interstitial share of the inert diffusivity \(D^*\). Then

\[
d\equiv\frac{D}{D^*}=fs+(1-f)v. \tag{1}
\]

The dilute condition matters. I solved the three transport equations numerically with \(D_P/D_Q=0.5\) and the interstitial route carrying 2% of the inert diffusivity. For \(p_V=10^{-4}\), both supersaturations found below return \(d=0.3000\). For \(p_V=0.3\), the lower one returns 0.351, because the paired fraction itself changes with \(s\).

**Mutual equilibrium**

Vacancies are generated and recombine with interstitials, with rate constant \(k\), and may also exchange with a surface in a time \(\tau\):

\[
\frac{dC_V}{dt}=k(C_I^*C_V^*-C_IC_V)+\frac{C_V^*-C_V}{\tau}.
\]

Divide by \(kC_I^*C_V^*\), and set \(\theta=kC_I^*t\) and \(r=1/(kC_I^*\tau)\):

\[
\frac{dv}{d\theta}=1-sv+r(1-v)
\quad\Longrightarrow\quad
v=\frac{1+r}{s+r}\ \text{ at steady state.} \tag{2}
\]

Mutual equilibrium is the case \(r=0\), for which \(sv=1\). It does not mean that either defect has its own equilibrium concentration.

**The two solutions**

Put \(v=1/s\) in (1) and multiply by \(s>0\):

\[
d=fs+\frac{1-f}{s}
\quad\Longrightarrow\quad
fs^2-ds+(1-f)=0,
\]
\[
s=\frac{d\pm\sqrt{d^2-4f(1-f)}}{2f}. \tag{3}
\]

For your numbers the discriminant is \(0.0900-0.0784=0.0116\), with square root 0.1077. Hence

\[
s_1=\frac{0.30-0.1077}{0.04}=4.81,\qquad
s_2=\frac{0.30+0.1077}{0.04}=10.19 .
\]

These are the required values. Substitution shows what distinguishes them:

- At \(s_1\), interstitials contribute \(0.02\times4.807=0.096\) and vacancies \(0.98/4.807=0.204\).
- At \(s_2\), interstitials contribute 0.204 and vacancies 0.096.

The routes have exchanged their contributions. This follows from the quadratic: its roots have product \(s_1s_2=(1-f)/f\), so the vacancy term at one root, \((1-f)/s_1\), equals the interstitial term at the other, \(fs_2\). The interstitial share of the actual diffusivity is 32% at the lower root and 68% at the upper one.

**Why the curve turns back**

Completing the square gives

\[
d=\left(\sqrt{fs}-\sqrt{\frac{1-f}{s}}\right)^2+2\sqrt{f(1-f)} .
\]

The minimum is therefore \(d_{\min}=2\sqrt{f(1-f)}=0.28\), reached when the two routes contribute equally, at \(s=\sqrt{(1-f)/f}=7\). To find where the diffusivity has its inert value, set \(d=1\):

\[
fs^2-s+(1-f)=(s-1)\,[fs-(1-f)]=0,
\]

so \(s=1\) or \(s=(1-f)/f=49\). As \(s\) rises from 1, antimony diffusion slows until \(s=7\), then speeds up, and beyond \(s=49\) it is enhanced. Because \(d''(s)=2(1-f)/s^3>0\), there is one minimum. For \(0<f<1/2\) it lies above \(s=1\), so each \(d\) between \(d_{\min}\) and 1 has two solutions with \(s>1\). At \(d_{\min}\) they merge; below it there are none.

Your estimate is the limit \(f\to0\). When \(4f(1-f)\ll d^2\), the lower root tends to \((1-f)/d\) and the upper one to \(d/f\), which moves off to infinity. Here 0.0784 is not small compared with 0.0900, so that limit does not apply.

**Which root does the wafer have?**

The antimony ratio alone cannot tell you. Put a second dopant, one that diffuses mainly with interstitials, through the same anneal. If its interstitial fraction is 0.98, equation (1) gives

\[
0.98\times4.807+\frac{0.02}{4.807}=4.72
\quad\text{or}\quad 9.99
\]

for its relative diffusivity at the two roots. For any interstitial fraction \(f'\geq1/2\) the slope \(f'-(1-f')/s^2\) is positive when \(s>1\), so such a dopant has no corresponding ambiguity.

**An anneal in laboratory units**

Take a buried antimony layer at 1000 °C for 4 h, or 14,400 s. With a rough prefactor of 0.2 cm²/s and a rough activation energy of 3.65 eV,

\[
D^*=0.2\,e^{-3.65/0.1097}\approx7.1\times10^{-16}\ \text{cm}^2/\text{s}.
\]

The inert control gains a profile variance \(2D^*t\) of about 2000 nm², and the oxidized sample gains 0.30 times as much, about 600 nm². This rough \(D^*\) is close to the neutral-defect term alone; common fits for the total intrinsic diffusivity are about 2.5 to 3 times larger, and both gains scale with it. Their ratio is \(d\), so the roots are unaffected.

With this \(D^*\), an error of 0.01 in \(d\) corresponds to only about 20 nm² of variance. Differentiating the quadratic at fixed \(f\) gives

\[
(2fs-d)\,\frac{ds}{dd}=s,\qquad 2fs-d=\mp\sqrt{d^2-4f(1-f)},
\]

with the minus sign for the lower root. The slopes are \(-44.6\) and \(+94.6\), large because the discriminant is small. In full, \(d=0.29\) gives roots 5.36 and 9.14, while \(d=0.31\) gives 4.42 and 11.08.

The interstitial fraction matters too. With \(d\) held at 0.30, halving \(f\) to 0.01 gives 3.78 and 26.2. For \(f<1/2\), a solution requires \(4f(1-f)\leq d^2\), or

\[
f\leq\frac{1-\sqrt{1-d^2}}{2}=0.0230 .
\]

**What the model leaves out**

*Vacancy exchange with surfaces.* For \(r>0\), equation (2) changes the law to \(d=fs+(1-f)(1+r)/(s+r)\). At \(r=0.05\) and \(s\approx4.8\) the product \(sv\) is 1.039, and the roots for \(d=0.30\) move to 5.20 and 9.75. Completing the square in \(s+r\) gives the minimum \(2\sqrt{f(1-f)(1+r)}-fr\), which reaches 0.30 at \(r=0.175\). Slightly stronger exchange removes both solutions. The value \(r=0.05\) is only an illustration. If the surface holds \(v=1\), the steady equation \(D_Vv''=kC_I^*(sv-1)\) at uniform \(s\) gives \(v=1/s+(1-1/s)e^{-x/L}\) with \(L=\sqrt{D_V/(kC_I^*s)}\), so \(sv=1\) holds only at depths well beyond \(L\). The vacancy diffusivity \(D_V\) and the rate constant \(k\) are poorly known, and for a shallow layer the effective \(r\) may exceed 0.175.

*A changing supersaturation.* Suppose \(s-1\) falls as \(t^{-1/4}\), with \(sv=1\) at each instant. The mean of \(1/s\) exceeds the reciprocal of the mean \(s\), so the averaged diffusivity is higher than (3) assumes. The time-averaged supersaturations that give \(d=0.30\) are then 5.26 and 9.64. This law corresponds to an excess proportional to the square root of a purely parabolic growth rate, and it diverges at \(t=0\). With rough linear-parabolic rates for 4 h at 1000 °C the shift is smaller: about 5.1 and 9.8 in steam, 4.9 and 10.1 in dry oxygen.

*Slow recombination.* If \(s\) jumps to its final value at the start, (2) with \(r=0\) gives \(v=1/s+(1-1/s)e^{-s\theta}\). For a recombination time \(1/(kC_I^*)\) of 1% of the anneal, the surviving vacancies raise the average \(d\) by 0.0016 at the lower root and 0.0009 at the upper. These shifts grow in proportion to the recombination time. If it is 10% of the anneal, the supersaturations that give \(d=0.30\) become 5.7 and 9.2; at 20% there are none. The constant-\(s\) solutions therefore need an anneal much longer than the recombination time.

*Depth.* If the excess decays over roughly 25 µm, a layer 0.5 µm deep sees 2% less excess than the surface. With the surface value at a root, \(d\) changes by \(+0.0017\) or \(-0.0019\), respectively. Oxidation also consumes silicon, roughly 0.4 µm in 4 h of steam at 1000 °C but below 0.1 µm in dry oxygen, so the layer must start deep enough to stay buried.

*Doping.* At a peak of \(10^{18}\) cm⁻³ and a rough intrinsic density of \(10^{19}\) cm⁻³, the electron density is 1.05 times intrinsic. A control with the same profile largely cancels the effect on \(D^*\), but \(f\) should be appropriate to that doping.

*Film stress.* A continuous film on one face loads the wafer by a force per width \(\sigma_ft_f\). Direct loading plus bending gives a stress magnitude \(4\sigma_ft_f/t_w\) in the silicon beneath it. For a rough 300 MPa in 100 nm of oxide on a 500 µm wafer this is 0.24 MPa. With a rough activation volume of 0.02 nm³, the work is \(2.7\times10^{-4}kT\), negligible here. The roughly 1 µm of oxide grown in steam would raise both figures about tenfold, still negligible. Film edges, where stress concentrates, are not covered by this estimate.

**Compared with real silicon**

Antimony is a mainly vacancy-assisted diffuser, and oxidation does retard it; boron and phosphorus are mainly interstitial-assisted and can serve as the companion. Near 1000 °C the supersaturation depends on the oxidizing ambient and falls with time, and values from several to about ten are plausible. Its expected size therefore does not settle which root applies; the companion measurement is needed. Real anneals depart from constant \(s\) and from complete mutual equilibrium; in the examples above, vacancy exchange with an illustrative \(r=0.05\) moves the lower root from 4.8 to 5.2, and an excess falling as \(t^{-1/4}\) moves it to 5.3. Together with the uncertainty in \(f\), this means that a ratio so close to the minimum is a poor gauge of supersaturation, although the two solutions are sharply defined within the model. The numerical output below collects the values used.

## Calculated quantities

```
interstitial fraction f: 0.02
relative diffusivity d: 0.30
discriminant: 0.0116, square root 0.1077
supersaturations s: 4.807 and 10.193
vacancy ratios 1/s: 0.2080 and 0.0981
interstitial shares f s/d: 0.320 and 0.680
minimum d: 0.280 at s = 7.000
s where d returns to 1: 49.00
f from transport simulation: 0.02000
d from transport at the roots: 0.30002 and 0.30002
d at low root, many dopants paired: 0.351
s*v from kinetics, r = 0: 1.000000
s*v from kinetics, r = 0.05: 1.0392
slopes ds/dd: -44.6 and 94.6
temperature: 1000 C, time: 4 h
thermal energy kT: 0.1097 eV
rough D prefactor: 0.2 cm2/s
rough D activation energy: 3.65 eV
inert diffusivity D*: 7.12e-16 cm2/s
added variance, inert: 2050 nm2
added variance, oxidizing: 615 nm2
companion interstitial fraction: 0.98
companion D/D* at the roots: 4.72 and 9.99
roots for d = 0.29: 5.36 and 9.14
roots for d = 0.31: 4.42 and 11.08
roots for f = 0.01: 3.78 and 26.22
largest f with a solution: 0.0230
roots for r = 0.05: 5.20 and 9.75
largest r with a solution: 0.175
recombination time / anneal time: 0.01
shift of d from this delay: 0.00161 and 0.00087
mean d with t^(-1/4) excess: 0.3090 and 0.3053
mean s giving d with this decay: 5.26 and 9.64
layer depth: 0.5 um
rough decay length of excess: 25 um
shift of d from depth decay: 0.00174 and -0.00189
peak antimony: 1e+18 cm-3
rough intrinsic density n_i: 1e+19 cm-3
electron density n/n_i: 1.051
rough oxide stress: 300 MPa
oxide: 100 nm, wafer: 500 um
stress in silicon under film: 0.24 MPa
rough activation volume: 0.02 nm3
stress work / kT: 2.7e-04
```
